# How a Displaced Neutrality Level Corrupts Midgap Separation of Oxide Charge: a program that tests the result

```python
# Result under test: the midgap method, N_app = -C_ox * dV_midgap / q, errs by
#     N_app - N_true = D_it * (E_N - E_midgap)
# for an added interface-trap density D_it uniform across the silicon gap.
# E_N: neutrality level (donor-like traps below it, acceptor-like above it).
# Energies are in eV from midgap, lengths in cm, trap densities in cm^-2 eV^-1,
# sheet densities in cm^-2 (positive number = positive charge).
# psi: surface potential in V; PHI_F: bulk Fermi potential of p-type silicon.
import numpy as np
from scipy import constants as const

Q = const.e
EPS0 = const.epsilon_0 / 100.0          # F/cm
T = 300.0
KT = const.k * T / Q                    # eV
GAP, N_I, N_A = 1.12, 1.0e10, 1.0e16    # rough silicon values, chosen doping
EPS_SI, EPS_OX = 11.7 * EPS0, 3.9 * EPS0
T_OX = 50e-7
D_ADDED, D_INITIAL = 1.0e12, 2.0e10
N_TRUE, OFFSET = 5.0e11, 0.1
PHI_F = KT * np.log(N_A / N_I)
PSI = np.linspace(0.05, 2 * PHI_F + 0.02, 2001)
NODES, WEIGHTS = np.polynomial.legendre.leggauss(160)


def segment(low, high):
    half = (high - low) / 2
    return (low + high) / 2 + half * NODES, half * WEIGHTS


def net_traps(fermi, neutral, density, kt=KT, g=1.0):
    """Net trap charge number from the occupation of every level."""
    fermi = np.atleast_1d(fermi)[:, None]
    e_d, w_d = segment(-GAP / 2, neutral)
    e_a, w_a = segment(neutral, GAP / 2)
    empty = 1 - 1 / (1 + np.exp((e_d - fermi) / kt) / g)
    filled = 1 / (1 + g * np.exp((e_a - fermi) / kt))
    return empty @ (w_d * density(e_d)) - filled @ (w_a * density(e_a))


def uniform(value):
    return lambda energy: value + 0 * energy


# Trap charge at midgap: uniform density, both signs, several temperatures
for temperature in (200.0, 300.0, 400.0):
    kt = const.k * temperature / Q
    for level in (-0.1, 0.0, 0.1):
        found = net_traps(0.0, level, uniform(D_ADDED), kt)[0]
        assert abs(found - D_ADDED * level) < 1e-6 * D_ADDED

# Density even about midgap: only the traps between midgap and E_N count
found = net_traps(0.0, OFFSET, lambda e: D_ADDED * (1 + 12 * e**2))[0]
assert abs(found / (D_ADDED * (OFFSET + 4 * OFFSET**3)) - 1) < 1e-6

# Density with a slope at midgap: thermal correction
slope = 1.5 * D_ADDED
found = net_traps(0.0, OFFSET, lambda e: D_ADDED + slope * e)[0]
cold = D_ADDED * OFFSET + slope * OFFSET**2 / 2
thermal = -np.pi**2 / 6 * KT**2 * slope
assert abs((found - cold) / thermal - 1) < 1e-3

# Silicon charge; the high-frequency capacitance omits the minority electrons
beta_psi = PSI / KT
scale = np.sqrt(2 * EPS_SI * Q * KT * N_A)
majority = np.exp(-beta_psi) + beta_psi - 1
minority = (N_I / N_A)**2 * (np.exp(beta_psi) - beta_psi - 1)
Q_SI = -scale * np.sqrt(majority + minority)
C_SI = np.gradient(scale * np.sqrt(majority), PSI)
x_mid = PHI_F / KT
C_SI_MID = (scale / KT * (1 - np.exp(-x_mid))
            / (2 * np.sqrt(np.exp(-x_mid) + x_mid - 1)))
C_SI_DEPLETION = np.sqrt(EPS_SI * Q * N_A / (2 * PHI_F))


def gate_sweep(n_oxide, d_traps, neutral, t_ox):
    """Gate voltage (zero work-function difference) and oxide field."""
    traps = net_traps(PSI - PHI_F, neutral, uniform(d_traps))
    charge = Q_SI + Q * (traps + n_oxide)
    return PSI - charge * t_ox / EPS_OX, -charge / EPS_OX


def read_midgap(voltage, t_ox, c_si_mid):
    """Voltage at which the measured C-V curve has the midgap capacitance."""
    c_ox = EPS_OX / t_ox
    curve = c_ox * C_SI / (c_ox + C_SI)
    target = c_ox * c_si_mid / (c_ox + c_si_mid)
    return np.interp(target, curve[::-1], voltage[::-1])


def experiment(neutral, t_ox=T_OX, d_initial=D_INITIAL, c_si_mid=C_SI_MID):
    before, _ = gate_sweep(0.0, d_initial, neutral, t_ox)
    after, _ = gate_sweep(N_TRUE, d_initial + D_ADDED, neutral, t_ox)
    mid = [read_midgap(v, t_ox, c_si_mid) for v in (before, after)]
    inv = [np.interp(2 * PHI_F, PSI, v) for v in (before, after)]
    c_ox = EPS_OX / t_ox
    apparent = -c_ox * (mid[1] - mid[0]) / Q
    stretch = c_ox * ((inv[1] - mid[1]) - (inv[0] - mid[0])) / Q
    return apparent, stretch, mid, inv


# Simulated experiment against the error formula and the stretch-out formula
for t_ox in (10e-7, T_OX):
    for d_initial in (0.0, D_INITIAL, 5e11):
        for level in (-0.1, 0.0, 0.1):
            app, stretch, _, _ = experiment(level, t_ox, d_initial)
            assert abs(app - N_TRUE - D_ADDED * level) < 1e-3 * D_ADDED * 0.1
            assert abs(stretch / (D_ADDED * PHI_F) - 1) < 1e-3

above, stretch, mid, inv = experiment(OFFSET)
centre = experiment(0.0)[0]
below = experiment(-OFFSET)[0]
C_OX = EPS_OX / T_OX
error = above - N_TRUE
net_inversion = net_traps(PHI_F, OFFSET, uniform(D_ADDED))[0]
assert abs(net_inversion - D_ADDED * (OFFSET - PHI_F)) < 1e-3 * D_ADDED

# Neglected: spin degeneracy factors of two for donors and acceptors
spin_change = net_traps(0.0, OFFSET, uniform(D_ADDED), g=2.0)[0] - error
assert abs(spin_change + D_ADDED * KT * np.log(2)) < 0.05 * D_ADDED * KT

# Neglected: intrinsic level off the gap centre. The ratio 0.4 follows from
# band-edge masses; room-temperature masses give about 1 and almost no offset.
BAND_RATIO = 0.4                        # N_v / N_c
intrinsic = KT / 2 * np.log(BAND_RATIO)
intrinsic_change = net_traps(intrinsic, OFFSET, uniform(D_ADDED))[0] - error

# Neglected: oxide charge spread over a layer with its centroid off the silicon
CENTROID = 3e-7
cells = 5000
step = T_OX / cells
position = (np.arange(cells) + 0.5) * step
rho = np.where(position < 2 * CENTROID, Q * N_TRUE / (2 * CENTROID), 0.0)
layer_shift = -np.sum(np.cumsum(rho) * step / EPS_OX) * step
layer_apparent = -C_OX * layer_shift / Q
assert abs(layer_apparent / (N_TRUE * (1 - CENTROID / T_OX)) - 1) < 1e-3

# Neglected: midgap capacitance taken from the depletion approximation
depletion_change = experiment(OFFSET, c_si_mid=C_SI_DEPLETION)[0] - above
assert abs(depletion_change / (-D_ADDED * KT) - 1) < 0.02

# Field, carrier degeneracy and trap response (rough capture parameters)
v_after, field_after = gate_sweep(N_TRUE, D_INITIAL + D_ADDED, OFFSET, T_OX)
_, field_before = gate_sweep(0.0, D_INITIAL, OFFSET, T_OX)
max_field = max(np.abs(field_after).max(), np.abs(field_before).max())
SIGMA, V_THERMAL, AC_FREQ, RAMP = 1e-16, 1e7, 1e6, 0.05


def response_time(level):
    return 1 / (SIGMA * V_THERMAL * N_I * (2 + 2 * np.cosh(level / KT)))


tau_mid, tau_offset = response_time(0.0), response_time(OFFSET)
stretch_factor = np.interp(PHI_F, PSI, np.gradient(v_after, PSI))
sweep_time = stretch_factor * KT / RAMP
assert max_field < 1e6 and sweep_time > 10 * tau_mid
assert 2 * np.pi * AC_FREQ * tau_offset > 100


def show(label, value, unit, form=".3e"):
    print(f"{label}: {value:{form}} {unit}")


show("Temperature", T, "K", ".0f")
show("Thermal energy kT", KT, "eV", ".5f")
show("Silicon gap (rough)", GAP, "eV", ".2f")
show("Intrinsic density (rough)", N_I, "cm^-3", ".1e")
show("Acceptor doping", N_A, "cm^-3", ".1e")
show("Oxide thickness", T_OX * 1e7, "nm", ".0f")
show("Oxide capacitance", C_OX, "F/cm^2", ".4e")
show("Bulk Fermi potential", PHI_F, "V", ".4f")
show("Trap density before irradiation", D_INITIAL, "cm^-2 eV^-1", ".1e")
show("Added trap density", D_ADDED, "cm^-2 eV^-1", ".1e")
show("Neutrality level above midgap", OFFSET, "eV", ".2f")
show("True oxide charge number", N_TRUE, "cm^-2")
show("Silicon capacitance at midgap", C_SI_MID, "F/cm^2", ".4e")
show("Series capacitance at midgap",
     C_OX * C_SI_MID / (C_OX + C_SI_MID), "F/cm^2", ".4e")
show("Midgap voltage before", mid[0], "V", ".4f")
show("Midgap voltage after", mid[1], "V", ".4f")
show("Midgap voltage shift", mid[1] - mid[0], "V", ".4f")
show("Shift due to true oxide charge", -Q * N_TRUE / C_OX, "V", ".4f")
show("Shift due to traps at midgap", -Q * error / C_OX, "V", ".4f")
show("Apparent oxide charge, E_N 0.1 eV above", above, "cm^-2", ".4e")
show("Apparent oxide charge, E_N at midgap", centre, "cm^-2", ".4e")
show("Apparent oxide charge, E_N 0.1 eV below", below, "cm^-2", ".4e")
show("Misassigned charge, E_N above", error, "cm^-2", ".4e")
show("Misassigned charge, E_N below", below - N_TRUE, "cm^-2", ".4e")
show("Misassigned / true oxide charge", 100 * error / N_TRUE, "%", ".1f")
show("Inversion voltage shift", inv[1] - inv[0], "V", ".4f")
show("Traps filled from midgap to inversion", stretch, "cm^-2", ".4e")
show("Net trap charge at inversion", net_inversion, "cm^-2", ".4e")
show("Sloped-density example, slope", slope, "cm^-2 eV^-2", ".2e")
show("Sloped-density thermal correction", thermal, "cm^-2")
show("Change from spin degeneracy factors", spin_change, "cm^-2")
show("Band-density ratio N_v/N_c (low end)", BAND_RATIO, "(no unit)", ".1f")
show("Intrinsic level from gap centre", 1e3 * intrinsic, "meV", ".1f")
show("Change from intrinsic-level offset", intrinsic_change, "cm^-2")
show("Assumed oxide-charge centroid", CENTROID * 1e7, "nm", ".0f")
show("Change from charge centroid", layer_apparent - N_TRUE, "cm^-2")
show("Change from depletion-approximation C", depletion_change, "cm^-2")
show("Largest oxide field in sweep", max_field / 1e6, "MV/cm", ".3f")
show("Half gap / kT (surface at midgap)", GAP / 2 / KT, "(no unit)", ".1f")
show("Bulk Fermi level above valence band / kT",
     (GAP / 2 - PHI_F) / KT, "(no unit)", ".1f")
show("Capture cross-section (rough)", SIGMA, "cm^2", ".0e")
show("Thermal velocity (rough)", V_THERMAL, "cm/s", ".0e")
show("Response time, trap at midgap", 1e3 * tau_mid, "ms", ".1f")
show("Response time, trap 0.1 eV away", 1e3 * tau_offset, "ms", ".2f")
show("Gate ramp rate", RAMP, "V/s", ".2f")
show("dV_G/dpsi at midgap after", stretch_factor, "(no unit)", ".2f")
show("Time to sweep psi by kT/q", sweep_time, "s", ".2f")
show("AC frequency", AC_FREQ / 1e6, "MHz", ".0f")
show("Angular frequency x time, trap 0.1 eV away",
     2 * np.pi * AC_FREQ * tau_offset, "(no unit)", ".2e")
print("verified")
```

Printed output:

```
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Silicon gap (rough): 1.12 eV
Intrinsic density (rough): 1.0e+10 cm^-3
Acceptor doping: 1.0e+16 cm^-3
Oxide thickness: 50 nm
Oxide capacitance: 6.9063e-08 F/cm^2
Bulk Fermi potential: 0.3572 V
Trap density before irradiation: 2.0e+10 cm^-2 eV^-1
Added trap density: 1.0e+12 cm^-2 eV^-1
Neutrality level above midgap: 0.10 eV
True oxide charge number: 5.000e+11 cm^-2
Silicon capacitance at midgap: 5.0049e-08 F/cm^2
Series capacitance at midgap: 2.9019e-08 F/cm^2
Midgap voltage before: 0.8327 V
Midgap voltage after: -0.5592 V
Midgap voltage shift: -1.3919 V
Shift due to true oxide charge: -1.1599 V
Shift due to traps at midgap: -0.2320 V
Apparent oxide charge, E_N 0.1 eV above: 6.0000e+11 cm^-2
Apparent oxide charge, E_N at midgap: 5.0000e+11 cm^-2
Apparent oxide charge, E_N 0.1 eV below: 4.0000e+11 cm^-2
Misassigned charge, E_N above: 1.0000e+11 cm^-2
Misassigned charge, E_N below: -1.0000e+11 cm^-2
Misassigned / true oxide charge: 20.0 %
Inversion voltage shift: -0.5634 V
Traps filled from midgap to inversion: 3.5715e+11 cm^-2
Net trap charge at inversion: -2.5715e+11 cm^-2
Sloped-density example, slope: 1.50e+12 cm^-2 eV^-2
Sloped-density thermal correction: -1.649e+09 cm^-2
Change from spin degeneracy factors: -1.713e+10 cm^-2
Band-density ratio N_v/N_c (low end): 0.4 (no unit)
Intrinsic level from gap centre: -11.8 meV
Change from intrinsic-level offset: 1.184e+10 cm^-2
Assumed oxide-charge centroid: 3 nm
Change from charge centroid: -2.995e+10 cm^-2
Change from depletion-approximation C: -2.585e+10 cm^-2
Largest oxide field in sweep: 0.397 MV/cm
Half gap / kT (surface at midgap): 21.7 (no unit)
Bulk Fermi level above valence band / kT: 7.8 (no unit)
Capture cross-section (rough): 1e-16 cm^2
Thermal velocity (rough): 1e+07 cm/s
Response time, trap at midgap: 25.0 ms
Response time, trap 0.1 eV away: 2.00 ms
Gate ramp rate: 0.05 V/s
dV_G/dpsi at midgap after: 4.09 (no unit)
Time to sweep psi by kT/q: 2.12 s
AC frequency: 1 MHz
Angular frequency x time, trap 0.1 eV away: 1.26e+04 (no unit)
verified
```
